# Why the Repulsion Energy of a Silicon Dangling Bond Is Small: verification in Python

```python
"""
Result under test: the repulsion energy U of a silicon dangling bond,
    U = I - A - 2 P,   P = (C / 2R) (1 - 1/eps),
I, A : ionisation energy and electron affinity of free SiH3 (eV)
P    : polarisation energy of one charged bond in a Born cavity (eV)
C    : e^2 / (4 pi eps0) in eV angstrom;  R : cavity radius (angstrom)
eps  : relative permittivity of the surrounding medium
Also tested: the gas-phase inputs (coupled cluster), short-range screening,
and the effect of a flat Si/SiO2 boundary through the cavity centre.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
C = const.e / (4 * np.pi * const.epsilon_0) * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10

# Rough model inputs
I_gas, A_gas = 8.1, 1.4
R = 2.1
eps_si, eps_ox = 11.7, 3.9
si_affinity, si_gap = 4.05, 1.12
lattice = 5.43
temperature = 300.0
U_gas = I_gas - A_gas


def born(radius, eps):
    return C / (2 * radius) * (1 - 1 / eps)


def wall_potential(eps_in, eps_top, eps_bottom, n_theta=32, h=0.05):
    """Poisson equation by finite volumes, unit charge at the centre of a
    sphere of unit radius; returns the mean central potential minus the
    potential drop of a uniform radial field inside the sphere."""
    k = np.arange(-46, 141)
    r = np.exp(h * k)
    edge = np.linspace(0, np.pi, n_theta + 1)
    omega = -2 * np.pi * np.diff(np.cos(edge))
    middle = 0.5 * (edge[1:] + edge[:-1])
    eps_out = np.where(middle < np.pi / 2, eps_top, eps_bottom)
    layers = len(r) - 1                       # the last layer is grounded
    rows, cols, vals = [], [], []

    def link(a, b, g):
        rows.append(a)
        cols.append(a)
        vals.append(g)
        if b is not None:
            rows.extend([b, a, b])
            cols.extend([b, b, a])
            vals.extend([g, -g, -g])

    for i in range(layers):
        low = r[0] if i == 0 else np.sqrt(r[i - 1] * r[i])
        high = np.sqrt(r[i] * r[i + 1])
        inside = max(0.0, min(high, 1.0) - low)
        outside = max(0.0, high - max(low, 1.0))
        for j in range(n_theta):
            a = i * n_theta + j
            e = eps_in if k[i] < 0 else eps_out[j]
            g = e * omega[j] / (1 / r[i] - 1 / r[i + 1])
            link(a, a + n_theta if i + 1 < layers else None, g)
            if j + 1 < n_theta:
                face = 2 / (1 / eps_out[j] + 1 / eps_out[j + 1])
                g = (2 * np.pi * np.sin(edge[j + 1])
                     * (eps_in * inside + face * outside)
                     / (edge[1] - edge[0]))
                link(a, a + 1, g)
    size = layers * n_theta
    matrix = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsc()
    source = np.zeros(size)
    source[:n_theta] = omega
    phi = spsolve(matrix, source)
    mean = np.dot(omega, phi[:n_theta]) / (4 * np.pi)
    tail = 2 / ((eps_top + eps_bottom) * r[-1])
    return mean - (1 / r[0] - 1) / eps_in + tail


# Born energy: numerical Poisson solution against the formula
P = born(R, eps_si)
P_numeric = C / (2 * R) * (1 - wall_potential(1.0, eps_si, eps_si))
assert abs(P_numeric - P) < 1e-5
U = U_gas - 2 * P

# Width of the neutral window, by brute-force search over the Fermi level
mu = np.linspace(-8, -2, 60001)
grand = np.array([I_gas - P_numeric + mu, 0 * mu,
                  -A_gas - P_numeric - mu])
neutral = mu[np.argmin(grand, axis=0) == 1]
window = neutral[-1] - neutral[0]
assert abs(window - U) < 3e-4                 # two grid steps of 1e-4 eV
level_donor = -(I_gas - P)
level_acceptor = -(A_gas + P)
assert abs(neutral[0] - level_donor) < 2e-4
assert abs(neutral[-1] - level_acceptor) < 2e-4
valence_edge = -(si_affinity + si_gap)
assert valence_edge < level_donor < level_acceptor < -si_affinity

# Neutral fraction at the window centre; the neutral bond has two spin states
kT = const.k * temperature / const.e
centre = 0.5 * (level_donor + level_acceptor)
weights = np.array([np.exp(-(I_gas - P + centre) / kT), 2.0,
                    np.exp((A_gas + P + centre) / kT)])
neutral_fraction = weights[1] / weights.sum()

# Capacitance radius, radius of vanishing U, and sensitivity
R_cap = C / U_gas
U_cap = U_gas - 2 * born(R_cap, eps_si)
assert abs(U_cap - U_gas / eps_si) < 1e-10
R_zero = C * (1 - 1 / eps_si) / U_gas
assert abs(U_gas - 2 * born(R_zero, eps_si)) < 1e-10
step = 1e-4
slope = -2 * (born(R + step, eps_si) - born(R - step, eps_si)) / (2 * step)
assert abs(slope - C * (1 - 1 / eps_si) / R**2) < 1e-5

# Short-range screening: charged shell, Thomas-Fermi-like eps(q)
density = 32 / lattice**3
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
k2 = 4 * k_fermi / (np.pi * BOHR)
kappa = np.sqrt(k2 * (1 + 1 / (eps_si - 1)))


def shell_integrand(q):
    eps_q = 1 + 1 / (1 / (eps_si - 1) + q * q / k2)
    return np.sinc(q * R / np.pi) ** 2 * (1 - 1 / eps_q)


P_short = C / np.pi * quad(shell_integrand, 0, 200 / R, limit=1000)[0]
P_short_formula = C * k2 / kappa**2 * (
    1 / (2 * R) - (1 - np.exp(-2 * kappa * R)) / (4 * kappa * R**2))
assert abs(P_short - P_short_formula) < 1e-4
U_short = U_gas - 2 * P_short

# Flat Si/SiO2 boundary through the centre
eps_mean = 0.5 * (eps_si + eps_ox)
conductor = wall_potential(1e5, eps_si, eps_ox)
assert abs(conductor * eps_mean - 1) < 1e-3
U_if_conductor = U_gas - 2 * born(R, eps_mean)
cavity = wall_potential(1.0, eps_si, eps_ox)
cavity_coarse = wall_potential(1.0, eps_si, eps_ox, n_theta=16)
assert cavity > conductor
assert abs(cavity - cavity_coarse) < 0.05 * cavity   # angular grid error
U_if_cavity = U_gas - C / R * (1 - cavity)


# Free SiH3 and its ions; theta is the angle of Si-H to the threefold axis
def mean_field(r, theta, charge, basis):
    t = np.radians(theta)
    atoms = [["Si", (0.0, 0.0, 0.0)]]
    for f in 2 * np.pi * np.arange(3) / 3:
        atoms.append(["H", (r * np.sin(t) * np.cos(f),
                            r * np.sin(t) * np.sin(f), r * np.cos(t))])
    spin = 1 if charge == 0 else 0
    mol = gto.M(atom=atoms, charge=charge, spin=spin, basis=basis, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    return mf


def relax(r, theta, charge):
    """One Newton step on the Hartree-Fock surface."""
    hr, ht = 0.03, 3.0

    def e(a, b):
        return mean_field(r + a * hr, theta + b * ht, charge,
                          "def2-svp").e_tot

    e0, rp, rm = e(0, 0), e(1, 0), e(-1, 0)
    tp, tm, pp, mm = e(0, 1), e(0, -1), e(1, 1), e(-1, -1)
    gradient = np.array([(rp - rm) / 2, (tp - tm) / 2])
    cross = (pp + mm - rp - rm - tp - tm + 2 * e0) / 2
    hessian = np.array([[rp + rm - 2 * e0, cross],
                        [cross, tp + tm - 2 * e0]])
    assert np.all(np.linalg.eigvalsh(hessian) > 0)
    move = -np.linalg.solve(hessian, gradient)
    new = (r + move[0] * hr, theta + move[1] * ht)
    assert mean_field(*new, charge, "def2-svp").e_tot < e0 + 1e-4
    return new


def ccsd_energy(geometry, charge):
    mf = mean_field(*geometry, charge, "aug-cc-pvdz")
    solver = cc.CCSD(mf, frozen=5)
    solver.verbose = 0
    solver.conv_tol = 1e-6
    solver.kernel()
    assert solver.converged
    return solver.e_tot * HARTREE


geo_radical = relax(1.48, 72.0, 0)
geo_cation = relax(1.46, 90.0, 1)
geo_anion = relax(1.54, 59.0, -1)
E_radical = ccsd_energy(geo_radical, 0)
I_cc = ccsd_energy(geo_cation, 1) - E_radical
A_cc = E_radical - ccsd_energy(geo_anion, -1)
I_vertical = ccsd_energy(geo_radical, 1) - E_radical
A_vertical = E_radical - ccsd_energy(geo_radical, -1)
# Allowance for the small basis, missing triples and zero-point energy
assert abs(I_cc - I_gas) < 0.4 and abs(A_cc - A_gas) < 0.4
clamping = (I_vertical - A_vertical) - (I_cc - A_cc)
assert clamping > 0
U_clamped = U + clamping

print(f"Input I, A of SiH3: {I_gas:.1f}, {A_gas:.1f} eV")
print(f"Gas-phase U = I - A: {U_gas:.2f} eV")
print(f"Cavity radius: {R:.2f} angstrom = {R/10:.3f} nm")
print(f"Permittivity of Si, SiO2: {eps_si:.1f}, {eps_ox:.1f}")
print(f"Coulomb constant e^2/(4 pi eps0): {C:.4f} eV angstrom")
print(f"Coulomb energy C/R: {C/R:.3f} eV")
print(f"Polarisation energy P, formula: {P:.4f} eV")
print(f"Polarisation energy P, Poisson solver: {P_numeric:.4f} eV")
print(f"Total polarisation energy 2P: {2*P:.3f} eV")
print(f"U in silicon: {U:.3f} eV")
print(f"Fraction of gas-phase U removed: {2*P/U_gas:.3f}")
print(f"Neutral window from search: {window:.4f} eV")
print(f"Ionisation cost I-P in Si: {I_gas-P:.3f} eV")
print(f"Attachment yield A+P in Si: {A_gas+P:.3f} eV")
print(f"Input Si affinity, gap: {si_affinity:.2f}, {si_gap:.2f} eV")
print(f"Level +/0 above valence edge: {level_donor-valence_edge:.3f} eV")
print(f"Level 0/- above valence edge: {level_acceptor-valence_edge:.3f} eV")
print(f"Thermal energy at {temperature:.0f} K: {kT:.4f} eV")
print(f"Charged fraction at window centre: {1-neutral_fraction:.2e}")
print(f"Capacitance radius of SiH3: {R_cap:.3f} angstrom")
print(f"U at capacitance radius: {U_cap:.3f} eV")
print(f"Radius at which U vanishes: {R_zero:.3f} angstrom")
print(f"Slope dU/dR: {slope:.3f} eV/angstrom")
for radius in (2.0, 2.2, 2.35):
    value = U_gas - 2 * born(radius, eps_si)
    print(f"U for R = {radius:.2f} angstrom: {value:.3f} eV")
for eps in (1.0, 2.0, eps_ox, np.inf):
    print(f"U for permittivity {eps:.1f}: {U_gas-2*born(R, eps):.3f} eV")
print(f"Input Si lattice constant: {lattice:.2f} angstrom")
print(f"Thomas-Fermi wave number k: {np.sqrt(k2):.3f} 1/angstrom")
print(f"Screening wave number kappa: {kappa:.3f} 1/angstrom")
print(f"P with short-range screening: {P_short:.3f} eV")
print(f"U with short-range screening: {U_short:.3f} eV")
print(f"Mean permittivity at interface: {eps_mean:.2f}")
print(f"U at interface, conducting sphere: {U_if_conductor:.3f} eV")
print(f"U at interface, cavity solution: {U_if_cavity:.2f} eV")
for name, g in (("radical", geo_radical), ("cation", geo_cation),
                ("anion", geo_anion)):
    print(f"SiH3 {name}: Si-H {g[0]:.3f} angstrom, axis angle {g[1]:.1f} deg")
print(f"CCSD adiabatic I, A: {I_cc:.2f}, {A_cc:.2f} eV")
print(f"CCSD adiabatic I - A: {I_cc-A_cc:.2f} eV")
print(f"CCSD vertical I, A: {I_vertical:.2f}, {A_vertical:.2f} eV")
print(f"Rise of I - A on clamping the ions: {clamping:.2f} eV")
print(f"U in silicon with clamped ions: {U_clamped:.2f} eV")
print("OK")
```

It prints:

```
Input I, A of SiH3: 8.1, 1.4 eV
Gas-phase U = I - A: 6.70 eV
Cavity radius: 2.10 angstrom = 0.210 nm
Permittivity of Si, SiO2: 11.7, 3.9
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Coulomb energy C/R: 6.857 eV
Polarisation energy P, formula: 3.1355 eV
Polarisation energy P, Poisson solver: 3.1355 eV
Total polarisation energy 2P: 6.271 eV
U in silicon: 0.429 eV
Fraction of gas-phase U removed: 0.936
Neutral window from search: 0.4290 eV
Ionisation cost I-P in Si: 4.965 eV
Attachment yield A+P in Si: 4.535 eV
Input Si affinity, gap: 4.05, 1.12 eV
Level +/0 above valence edge: 0.205 eV
Level 0/- above valence edge: 0.635 eV
Thermal energy at 300 K: 0.0259 eV
Charged fraction at window centre: 2.49e-04
Capacitance radius of SiH3: 2.149 angstrom
U at capacitance radius: 0.573 eV
Radius at which U vanishes: 1.966 angstrom
Slope dU/dR: 2.986 eV/angstrom
U for R = 2.00 angstrom: 0.116 eV
U for R = 2.20 angstrom: 0.714 eV
U for R = 2.35 angstrom: 1.096 eV
U for permittivity 1.0: 6.700 eV
U for permittivity 2.0: 3.272 eV
U for permittivity 3.9: 1.601 eV
U for permittivity inf: -0.157 eV
Input Si lattice constant: 5.43 angstrom
Thomas-Fermi wave number k: 2.086 1/angstrom
Screening wave number kappa: 2.181 1/angstrom
P with short-range screening: 2.793 eV
U with short-range screening: 1.113 eV
Mean permittivity at interface: 7.80
U at interface, conducting sphere: 0.722 eV
U at interface, cavity solution: 0.83 eV
SiH3 radical: Si-H 1.482 angstrom, axis angle 72.2 deg
SiH3 cation: Si-H 1.461 angstrom, axis angle 90.0 deg
SiH3 anion: Si-H 1.549 angstrom, axis angle 58.4 deg
CCSD adiabatic I, A: 7.97, 1.18 eV
CCSD adiabatic I - A: 6.79 eV
CCSD vertical I, A: 8.73, 0.72 eV
Rise of I - A on clamping the ions: 1.22 eV
U in silicon with clamped ions: 1.65 eV
OK
```
